# Primary and secondary pyroelectric coefficients

## Statement

A crystal with short-circuited electrodes is warmed uniformly. Its pyroelectric coefficient at zero stress, $p_i^{\sigma}$, is the coefficient at fixed strain, $p_i^{\varepsilon}$ (primary), plus a secondary part produced by thermal expansion:

$$p_i^{\sigma}=p_i^{\varepsilon}+e_{ijk}\,\alpha_{jk}=p_i^{\varepsilon}+d_{ijk}\,c^{E}_{jklm}\,\alpha_{lm}.$$

In the polar classes $C_{6\mathrm{v}}$, $C_{4\mathrm{v}}$ and $C_{3\mathrm{v}}$, with axis 3 along the polar axis,

$$p_3^{\sigma}=p_3^{\varepsilon}+2e_{31}\alpha_1+e_{33}\alpha_3 .$$

In non-polar piezoelectric classes both parts vanish by symmetry.

**Conventions.** Repeated indices are summed. $P_i$ is the charge per reference area delivered to an electrode normal to axis $i$, counted from the stress-free reference state at temperature $T_0$. All coefficients are first derivatives at that state, with field $E=0$:

- $p_i=\partial P_i/\partial T$, at fixed stress or fixed strain as marked
- $e_{ijk}=\partial P_i/\partial\varepsilon_{jk}$ and $d_{ijk}=\partial P_i/\partial\sigma_{jk}$, at fixed $T$
- $c^E_{jklm}=\partial\sigma_{jk}/\partial\varepsilon_{lm}$, at fixed $T$
- $\alpha_{jk}=\partial\varepsilon_{jk}/\partial T$, at zero stress

Tensile stress is positive.

## The smallest model

Three coordinates suffice to show both strain terms. Take a model nitride semiconductor of class $C_{6\mathrm{v}}$, with one cation and one nitrogen sublattice:

- $w$: change in the height of the cation sublattice above the nitrogen sublattice, as a fraction of the current cell height
- $s=\varepsilon_1=\varepsilon_2$: in-plane strain
- $z=\varepsilon_3$: axial strain

With $\theta=T-T_0$, the free energy per cell at $E=0$ is

$$\Phi=\tfrac12\kappa w^2+w(2g_1s+g_3z)+As^2+2Bsz+\tfrac12Cz^2-\theta\,(hw+2b_1s+b_3z).$$

The cation sublattice carries a fixed charge $q$ per cell of reference area $\Omega$, and the nitrogen sublattice carries $-q$. Then $P_3=qw/\Omega$, and the model gives

$$p_3^{\varepsilon}=\frac{qh}{\Omega\kappa},\qquad e_{31}=-\frac{qg_1}{\Omega\kappa},\qquad e_{33}=-\frac{qg_3}{\Omega\kappa}.$$

Define the constants that remain once $w$ has relaxed:

$$A'=A-\frac{2g_1^2}{\kappa},\quad B'=B-\frac{g_1g_3}{\kappa},\quad C'=C-\frac{g_3^2}{\kappa},\quad \lambda_1=b_1-\frac{hg_1}{\kappa},\quad \lambda_3=b_3-\frac{hg_3}{\kappa}.$$

The thermal expansion coefficients are

$$\alpha_1=\frac{C'\lambda_1-B'\lambda_3}{A'C'-2B'^2},\qquad \alpha_3=\frac{A'\lambda_3-2B'\lambda_1}{A'C'-2B'^2},$$

and the stress-free coefficient is

$$p_3^{\sigma}=\frac{q}{\Omega\kappa}\,(h-2g_1\alpha_1-g_3\alpha_3)=p_3^{\varepsilon}+2e_{31}\alpha_1+e_{33}\alpha_3 .$$

## Numbers

All parameters in this table are assumed.

| Parameter | Value |
|---|---|
| $q$ | 5 elementary charges |
| $\Omega$ | 8.5 Å² |
| $\kappa$ | 600 eV |
| $g_1,\ g_3$ | 40 eV, −100 eV |
| $A,\ B,\ C$ | 150 eV, 20 eV, 120 eV |
| $h$ | −0.3 meV/K |
| $b_1,\ b_3$ | 0.7 meV/K, 0.6 meV/K |

The quadratic form in $(w,s,z)$ is positive definite for these values, so the stationary point is a minimum. The closed formulas give:

| Result | Value |
|---|---|
| $e_{31}$ | −0.628 C/m² |
| $e_{33}$ | 1.57 C/m² |
| $\alpha_1$ | 4.42 × 10⁻⁶ K⁻¹ |
| $\alpha_3$ | 3.04 × 10⁻⁶ K⁻¹ |
| primary, $p_3^{\varepsilon}$ | −4.71 × 10⁻⁶ C/(m² K) |
| in-plane part, $2e_{31}\alpha_1$ | −5.55 × 10⁻⁶ C/(m² K) |
| axial part, $e_{33}\alpha_3$ | 4.78 × 10⁻⁶ C/(m² K) |
| sum, $p_3^{\sigma}$ | −5.48 × 10⁻⁶ C/(m² K) |
| $p_3^{\sigma}$ from the three coupled equations | −5.48 × 10⁻⁶ C/(m² K) |

The last two rows agree: the general statement reproduces the direct solution. The two strain contributions have opposite signs and partly cancel.

**Film on a rigid substrate.** Let the substrate hold $\varepsilon_1=\varepsilon_2=0$ at all temperatures, while the top face is free of stress. Then

$$p_3^{\rm film}=p_3^{\varepsilon}+e_{33}\left(\alpha_3+\frac{2c_{13}^E}{c_{33}^E}\,\alpha_1\right).$$

For the model this is 3.65 × 10⁻⁶ C/(m² K), opposite in sign to $p_3^{\sigma}$. The mechanical boundary condition alone reverses the current on warming.

## Proof of the general statement

At $E=0$, $P_i$ is a function of strain and temperature:

$$dP_i=e_{ijk}\,d\varepsilon_{jk}+p_i^{\varepsilon}\,dT .$$

At zero stress $d\varepsilon_{jk}=\alpha_{jk}\,dT$. Division by $dT$ gives the first form of the result. At fixed $T$ the chain rule gives $e_{ilm}=d_{ijk}c^E_{jklm}$, and hence the second form.

In classes $C_{6\mathrm{v}}$, $C_{4\mathrm{v}}$ and $C_{3\mathrm{v}}$, $\alpha_{jk}$ is diagonal with $\alpha_{11}=\alpha_{22}=\alpha_1$ and $\alpha_{33}=\alpha_3$, while $e_{311}=e_{322}=e_{31}$ and $e_{333}=e_{33}$. The sum therefore reduces to $2e_{31}\alpha_1+e_{33}\alpha_3$, where

$$e_{31}=d_{31}(c^E_{11}+c^E_{12})+d_{33}c^E_{13},\qquad e_{33}=2d_{31}c^E_{13}+d_{33}c^E_{33}.$$

**Non-polar classes.** The vector $v_i=e_{ijk}\alpha_{jk}$ is built from crystal tensors, so every operation $R$ of the point group leaves it fixed: $Rv=v$. A non-polar class is one whose operations fix no vector except zero. Hence $v=0$, and the same argument gives $p^{\varepsilon}=p^{\sigma}=0$.

The zinc-blende class $T_{\mathrm{d}}$ is an example. It contains the identity and the twofold rotations about the three cube axes. These four matrices add up to zero, so $4v=0$. Component by component, $e_{ijk}$ is nonzero only for three different indices, while $\alpha_{jk}=\alpha\,\delta_{jk}$ requires $j=k$.

## Proof for the model

**Charge.** A column of $n$ cells of current height $L$ has a dipole moment that changes with $w$ at fixed $L$ by $nLqw$. The short-circuit charge is the dipole moment divided by the thickness $nL$. A change of $L$ at fixed fractional positions leaves this quotient unchanged, so the delivered charge is $qw$ per cell and $P_3=qw/\Omega$.

**Equilibrium.** Setting the derivatives of $\Phi$ to zero gives

$$\kappa w+2g_1s+g_3z=h\theta,$$
$$g_1w+As+Bz=b_1\theta,$$
$$g_3w+2Bs+Cz=b_3\theta .$$

The first equation yields

$$w=\frac{h\theta-2g_1s-g_3z}{\kappa}.$$

At fixed strain this gives $p_3^{\varepsilon}$. Since $2s$ stands for $\varepsilon_1+\varepsilon_2$, the strain derivatives give $e_{31}$ and $e_{33}$. Inserting $w$ in the other two equations leaves

$$A's+B'z=\lambda_1\theta,\qquad 2B's+C'z=\lambda_3\theta .$$

Their solution is $s=\alpha_1\theta$, $z=\alpha_3\theta$ with the coefficients stated above. Substitution in $w$ gives $p_3^{\sigma}$.

**Film.** With $s=0$ the last equation gives $z=\lambda_3\theta/C'$. The stress-free solution obeys $\lambda_3=2B'\alpha_1+C'\alpha_3$. Because $B'$ and $C'$ are $c^E_{13}$ and $c^E_{33}$ times the reference cell volume, $z/\theta=\alpha_3+2(c^E_{13}/c^E_{33})\alpha_1$, which proves the film formula.